# Why a neutral germanium vacancy in GeTe supplies two holes: verification in Python

```python
# RESULT UNDER TEST: a neutral Ge vacancy in GeTe leaves two holes, because it
# removes 4 electrons but only 1 valence orbital (2 spin states).
# Model: rocksalt lattice, s and p orbitals, nearest-neighbour hopping.
# Set A = Te s, Te p, Ge s orbitals; set B = Ge p orbitals.
# If the top of H_AA lies below the bottom of H_BB, the number of levels
# below the gap equals the number of orbitals in A.
# Energies in eV from the Te p level; q = wavevector times bond length.
import numpy as np
from scipy import constants as c
from scipy.optimize import brentq
from scipy.special import expit

ES_GE, EP_GE, ES_TE, EP_TE = -5.0, 3.0, -10.0, 0.0
V_SS, V_SP, V_PS, V_SIGMA, V_PI = -0.6, 1.2, 1.2, 2.0, -0.4
A_NM = 0.60
BOND_NM = A_NM / 2
TEMPERATURE = 300.0
EPS_ROUGH = 35.0                 # rough electronic dielectric constant
SO_TE, SO_GE = 0.8, 0.2          # rough atomic p splittings, eV
ALTERNATION = 0.15               # rough relative hopping alternation
DIRECTIONS = [tuple(int(s * (i == j)) for j in range(3))
              for i in range(3) for s in (1, -1)]


def hop(u):
    """Rows: Ge s,x,y,z. Columns: Te s,x,y,z. u points from Ge to Te."""
    u = np.array(u, float)
    t = np.zeros((4, 4))
    t[0, 0] = V_SS
    t[0, 1:] = V_SP * u
    t[1:, 0] = -V_PS * u
    t[1:, 1:] = V_PI * np.eye(3) + (V_SIGMA - V_PI) * np.outer(u, u)
    return t


def build(dims, removed=(), twist=(0, 0, 0), scale=1.0, delta=0.0, shift=0.0):
    """Supercell matrix, Ge-p mask, electron number, site label, is-Ge label."""
    sites = list(np.ndindex(*dims))
    index = {s: i for i, s in enumerate(sites)}
    n = len(sites)
    h = np.zeros((4 * n, 4 * n), complex if np.any(twist) else float)
    is_ge = np.array([sum(s) % 2 == 0 for s in sites])
    for s, i in index.items():
        e = [ES_GE] + [EP_GE] * 3 if is_ge[i] else [ES_TE] + [EP_TE] * 3
        h[range(4 * i, 4 * i + 4), range(4 * i, 4 * i + 4)] = e
        if not is_ge[i]:
            continue
        for u in DIRECTIONS:
            j = index[tuple((np.array(s) + u) % dims)]
            t = scale * (1 + delta * sum(u)) * hop(u)
            if np.any(twist):
                t = t * np.exp(1j * np.dot(twist, u))
            h[4*i:4*i+4, 4*j:4*j+4] += t
            h[4*j:4*j+4, 4*i:4*i+4] += t.conj().T
    if shift:
        for u in DIRECTIONS:
            j = index[tuple((np.array(removed[0]) + u) % dims)]
            h[range(4*j, 4*j+4), range(4*j, 4*j+4)] += shift
    alive = np.ones(n, bool)
    for s in removed:
        alive[index[s]] = False
    keep = np.repeat(alive, 4)
    ge_p = np.repeat(is_ge, 4) & (np.arange(4 * n) % 4 > 0)
    electrons = int(np.sum(np.where(is_ge, 4, 6)[alive]))
    site = np.repeat(np.arange(n), 4)
    return (h[np.ix_(keep, keep)], ge_p[keep], electrons, site[keep],
            np.repeat(is_ge, 4)[keep])


def analyse(h, ge_p):
    """Levels below the gap, band edges, and the A-B separation."""
    top_a = np.linalg.eigvalsh(h[np.ix_(~ge_p, ~ge_p)])[-1]
    bottom_b = np.linalg.eigvalsh(h[np.ix_(ge_p, ge_p)])[0]
    assert top_a < bottom_b
    e = np.linalg.eigvalsh(h)
    below = int(np.sum(e < (top_a + bottom_b) / 2))
    assert e[below - 1] <= top_a + 1e-8 and e[below] >= bottom_b - 1e-8
    return below, e[below - 1], e[below], bottom_b - top_a


def valence_top(scale=1.0):
    return ((ES_GE + EP_TE) / 2
            + np.sqrt(((EP_TE - ES_GE) / 2)**2 + 12 * (scale * V_SP)**2))


EV = valence_top()
GAP = EP_GE - EV
assert 3 * V_SS**2 * (EV - EP_TE) / (EV - ES_TE) < V_SP**2
print(f"Ge s, Ge p, Te s, Te p levels: {ES_GE}, {EP_GE}, {ES_TE}, {EP_TE} eV")
print(f"hoppings ss, Ge s-Te p, Te s-Ge p: {V_SS}, {V_SP}, {V_PS} eV")
print(f"hoppings pp sigma, pp pi: {V_SIGMA}, {V_PI} eV")
print(f"lattice constant {A_NM:.2f} nm, bond {BOND_NM:.2f} nm")
print(f"valence top from formula {EV:.4f} eV, gap {GAP:.4f} eV")

# Carrier counts from diagonalization, 64-site cell
SMALL = (4, 4, 4)
GE0, TE0 = (0, 0, 0), (1, 0, 0)
cases = [("perfect", (), 0), ("Ge vacancy", (GE0,), 2),
         ("Te vacancy", (TE0,), -2), ("Ge+Te pair vacancy", (GE0, TE0), 0)]
print("64-site cell: electrons, valence spin states, holes (minus = electrons)")
for name, removed, expected in cases:
    h, gp, ne, _, _ = build(SMALL, removed)
    below, lo, hi, _ = analyse(h, gp)
    assert 2 * below - ne == expected
    assert lo <= EV + 1e-8 and hi >= EP_GE - 1e-8
    print(f"  {name}: {ne}, {2*below}, {2*below-ne}; edges {lo:.4f}, {hi:.4f} eV")

rng = np.random.default_rng(7)
for _ in range(3):
    h, gp, ne, _, _ = build(SMALL, (GE0,), twist=rng.uniform(0.1, 0.7, 3))
    below, lo, hi, _ = analyse(h, gp)
    assert 2 * below - ne == 2 and hi - lo >= GAP - 1e-8
print("three twisted boundary conditions: 2 holes each time")

ge_sites = [s for s in np.ndindex(*SMALL) if sum(s) % 2 == 0]
chosen = [ge_sites[i] for i in rng.choice(len(ge_sites), 6, replace=False)]
h, gp, ne, _, _ = build(SMALL, chosen)
below, lo, hi, _ = analyse(h, gp)
assert 2 * below - ne == 2 * len(chosen) and hi - lo >= GAP - 1e-8
print(f"{len(chosen)} random Ge vacancies: {2*below-ne} holes, gap {hi-lo:.4f} eV")

# Valence weight on one Ge atom is not an integer
h, gp, ne, site, is_ge = build(SMALL)
e, v = np.linalg.eigh(h)
weight = np.sum(np.abs(v[:, :ne // 2])**2, axis=1)
w_s, w_p = weight[0], np.sum(weight[1:4])
assert abs(w_s + w_p - round(w_s + w_p)) > 0.02
assert np.sum(np.abs(e - EV) < 1e-8) == 4
print(f"valence weight on one Ge in the small perfect cell: s {w_s:.3f}, p {w_p:.3f}, "
      f"sum {w_s+w_p:.3f} orbitals")

# Switching the hopping on never closes the gap of the vacancy cell
print("hopping scale and gap of the vacancy cell (eV):")
gaps = []
for scale in (0.0, 0.25, 0.5, 0.75, 1.0):
    h, gp, ne, _, _ = build(SMALL, (GE0,), scale=scale)
    below, lo, hi, _ = analyse(h, gp)
    assert 2 * below - ne == 2
    assert abs((hi - lo) - (EP_GE - valence_top(scale))) < 1e-7
    gaps.append(f"{scale:.2f}: {hi-lo:.3f}")
print("  " + ", ".join(gaps))

# The levels that hold the holes, in two cell sizes
LARGE = (4, 8, 8)
near_weight = []
for dims in (SMALL, LARGE):
    h, gp, ne, site, is_ge = build(dims, (GE0,))
    e, v = np.linalg.eigh(h)
    below = int(np.sum(e < EV + GAP / 2))
    assert 2 * below - ne == 2
    assert np.all(np.abs(e[below-3:below] - EV) < 1e-8)
    assert e[below - 4] < EV - 1e-5
    density = np.mean(np.abs(v[:, below-3:below])**2, axis=1)
    near = [np.ravel_multi_index(tuple(np.array(u) % dims), dims)
            for u in DIRECTIONS]
    near_weight.append(np.sum(density[np.isin(site, near)]))
    ge_share = np.sum(density[is_ge])
    assert abs(ge_share - (EV - EP_TE) / (2*EV - ES_GE - EP_TE)) < 1e-7
    uniform = (1 - ge_share) * 6 / (np.prod(dims) / 2)
    print(f"{np.prod(dims)} sites: 3 levels at valence top, next "
          f"{EV-e[below-4]:.4f} eV lower")
    print(f"  hole weight on 6 near Te {near_weight[-1]:.4f}, "
          f"if uniform {uniform:.4f}")
assert abs(near_weight[0] / near_weight[1] - 4) < 1e-5
print(f"near weight ratio, small/large cell: {near_weight[0]/near_weight[1]:.4f}")
print(f"share of hole at valence top on Ge s {ge_share:.4f}, on Te p {1-ge_share:.4f}")


# Bulk bands: edges, masses, and Fermi level
def bulk(q):
    q = np.atleast_2d(q)
    h = np.zeros((len(q), 8, 8), complex)
    h[:, range(8), range(8)] = [ES_GE] + [EP_GE]*3 + [ES_TE] + [EP_TE]*3
    g = sum(np.exp(1j * q @ np.array(u))[:, None, None] * hop(u)
            for u in DIRECTIONS)
    h[:, :4, 4:] = g
    h[:, 4:, :4] = np.conj(np.swapaxes(g, 1, 2))
    return np.linalg.eigvalsh(h)


def mesh(n):
    """Half of the zone; time reversal supplies the other half."""
    f = (np.arange(n) + 0.5) / n
    grid = np.stack(np.meshgrid(f[:n//2], f, f, indexing="ij"), -1)
    b = np.pi * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
    return bulk(grid.reshape(-1, 3) @ b)


KT = c.k * TEMPERATURE / c.e
FRACTION = 1 / (np.prod(LARGE) / 2)
PAIR_DENSITY = 4 / (A_NM * 1e-7)**3


def carriers(e, mu):
    holes = 2 * np.mean(np.sum(expit((e[:, :5] - mu) / KT), axis=1))
    electrons = 2 * np.mean(np.sum(expit((mu - e[:, 5:]) / KT), axis=1))
    return holes, electrons


fermi = []
for n in (40, 56):
    e = mesh(n)
    assert e[:, 4].max() <= EV + 1e-9 and e[:, 5].min() >= EP_GE - 1e-9
    fermi.append(brentq(lambda mu: np.subtract(*carriers(e, mu)) - 2*FRACTION,
                        EV - 3, EP_GE))
assert abs(fermi[0] - fermi[1]) < 0.02   # finite k mesh
print(f"vacant Ge fraction {100*FRACTION:.3f} %, "
      f"Ge sites {PAIR_DENSITY:.3e} cm^-3")
print(f"hole density {2*FRACTION*PAIR_DENSITY:.3e} cm^-3")
print(f"Fermi level below valence top: {EV-fermi[1]:.3f} eV "
      f"(coarser mesh {EV-fermi[0]:.3f} eV)")
print(f"kT at {TEMPERATURE:.0f} K: {KT:.4f} eV; conduction electrons "
      f"{carriers(e, fermi[1])[1]*PAIR_DENSITY:.1e} cm^-3")

H2_OVER_M = c.hbar**2 / c.m_e / c.e * 1e18       # eV nm^2
L_POINT = np.full(3, np.pi / 2)
masses = []
for direction in ((1, 1, 1), (1, -1, 0)):
    step = 0.01 * np.array(direction) / np.linalg.norm(direction)
    e = bulk([L_POINT - step, L_POINT, L_POINT + step])[:, 4]
    curvature = (e[0] - 2*e[1] + e[2]) / 0.01**2 * BOND_NM**2
    assert abs(e[1] - EV) < 1e-9 and curvature < 0
    masses.append(-H2_OVER_M / curvature)
print(f"hole mass at L: along axis {masses[0]:.3f}, across {masses[1]:.3f} m_e")

# Effects left out of the basic model
rydberg = c.value("Rydberg constant times hc in eV")
binding = 4 * rydberg * max(masses) / EPS_ROUGH**2
print(f"hydrogenic binding, charge 2, heavier mass, rough eps {EPS_ROUGH:.0f}: "
      f"{1000*binding:.1f} meV")
potential = 2 * c.e / (4*np.pi*c.epsilon_0*EPS_ROUGH*BOND_NM*1e-9)
print(f"screened potential at near Te, point-charge estimate: {potential:.3f} eV")
for dims, factor in ((SMALL, 1), (LARGE, 1), (SMALL, 2), (LARGE, 2)):
    h, gp, ne, _, _ = build(dims, (GE0,), shift=factor * potential)
    below, lo, hi, separation = analyse(h, gp)
    assert 2 * below - ne == 2 and lo - EV <= factor * potential + 1e-8
    print(f"  near Te raised {factor*potential:.3f} eV, {np.prod(dims)} sites: "
          f"{2*below-ne} holes, top level {lo-EV:+.4f} eV from valence top")

h, gp, ne, _, _ = build(SMALL, (GE0,), delta=ALTERNATION)
below, lo, hi, separation = analyse(h, gp)
assert 2 * below - ne == 2
print(f"vacancy cell with bond alternation {ALTERNATION}: {2*below-ne} holes, gap {hi-lo:.3f} eV, "
      f"A-B separation {separation:.3f} eV")

# Spin-orbit coupling: lambda L.S on every p shell, lambda = 2/3 splitting
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
l_dot_s = sum(np.kron(-1j * levi[k], pauli[k] / 2) for k in range(3))
assert np.allclose(np.linalg.eigvalsh(l_dot_s), [-1, -1, .5, .5, .5, .5])
h, gp, ne, _, is_ge = build(SMALL, (GE0,))
hs = np.kron(h, np.eye(2)).astype(complex)
for first in range(0, len(h), 4):
    lam = 2 / 3 * (SO_GE if is_ge[first] else SO_TE)
    block = slice(2 * first + 2, 2 * first + 8)
    hs[block, block] += lam * l_dot_s
below, lo, hi, separation = analyse(hs, np.repeat(gp, 2))
assert below - ne == 2
print(f"spin-orbit, rough splittings Te {SO_TE}, Ge {SO_GE} eV: "
      f"{below-ne} holes")
print(f"  gap {hi-lo:.3f} eV, A-B separation {separation:.3f} eV")
print("done: every assertion held")
```

Running it gives:

```
Ge s, Ge p, Te s, Te p levels: -5.0, 3.0, -10.0, 0.0 eV
hoppings ss, Ge s-Te p, Te s-Ge p: -0.6, 1.2, 1.2 eV
hoppings pp sigma, pp pi: 2.0, -0.4 eV
lattice constant 0.60 nm, bond 0.30 nm
valence top from formula 2.3508 eV, gap 0.6492 eV
64-site cell: electrons, valence spin states, holes (minus = electrons)
  perfect: 320, 320, 0; edges 2.3508, 3.0000 eV
  Ge vacancy: 316, 318, 2; edges 2.3508, 3.0000 eV
  Te vacancy: 314, 312, -2; edges 2.3508, 3.0000 eV
  Ge+Te pair vacancy: 310, 310, 0; edges 2.3508, 3.0000 eV
three twisted boundary conditions: 2 holes each time
6 random Ge vacancies: 12 holes, gap 0.7016 eV
valence weight on one Ge in the small perfect cell: s 0.988, p 0.619, sum 1.608 orbitals
hopping scale and gap of the vacancy cell (eV):
  0.00: 3.000, 0.25: 2.793, 0.50: 2.249, 0.75: 1.504, 1.00: 0.649
64 sites: 3 levels at valence top, next 0.1374 eV lower
  hole weight on 6 near Te 0.1263, if uniform 0.1421
256 sites: 3 levels at valence top, next 0.0362 eV lower
  hole weight on 6 near Te 0.0316, if uniform 0.0355
near weight ratio, small/large cell: 4.0000
share of hole at valence top on Ge s 0.2423, on Te p 0.7577
vacant Ge fraction 0.781 %, Ge sites 1.852e+22 cm^-3
hole density 2.894e+20 cm^-3
Fermi level below valence top: 0.376 eV (coarser mesh 0.376 eV)
kT at 300 K: 0.0259 eV; conduction electrons 1.7e+03 cm^-3
hole mass at L: along axis 0.486, across 0.044 m_e
hydrogenic binding, charge 2, heavier mass, rough eps 35: 21.6 meV
screened potential at near Te, point-charge estimate: 0.274 eV
  near Te raised 0.274 eV, 64 sites: 2 holes, top level +0.0371 eV from valence top
  near Te raised 0.274 eV, 256 sites: 2 holes, top level +0.0094 eV from valence top
  near Te raised 0.549 eV, 64 sites: 2 holes, top level +0.0792 eV from valence top
  near Te raised 0.549 eV, 256 sites: 2 holes, top level +0.0203 eV from valence top
vacancy cell with bond alternation 0.15: 2 holes, gap 0.806 eV, A-B separation 0.645 eV
spin-orbit, rough splittings Te 0.8, Ge 0.2 eV: 2 holes
  gap 0.536 eV, A-B separation 0.475 eV
done: every assertion held
```
